# Mean squared momentum of the Dirac-Coulomb 1s state by two roads

## Problem

An electron is bound to a fixed point charge $Z$. In Hartree atomic units, with $c=1/\alpha$, its Dirac Hamiltonian is

$$
H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V,\qquad V=-\frac Zr ,\qquad \mathbf p=-i\nabla .
$$

Energies include the rest energy $c^2$. Put $\gamma=\sqrt{1-(Z\alpha)^2}$, with $0<Z\alpha<1$. The 1s state has the form

$$
\psi=\begin{pmatrix}G(r)\,\chi\\ iF(r)\,\sigma_r\chi\end{pmatrix},\qquad
G=aR,\quad F=bR,\quad R=N r^{\gamma-1}e^{-Zr},
$$

where $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$, the constant spinor $\chi$ satisfies $\chi^\dagger\chi=1/(4\pi)$, and $a,b,N$ are positive.

1. Find $E$, $a$, $b$ and $N$, and the means of $1/r$ and $1/r^2$.
2. Show by direct integration that, for $\gamma>1/2$,
$$
\langle p^2\rangle=\frac{Z^2(2-\gamma)}{\gamma(2\gamma-1)} .
$$
3. Obtain the same result from $\langle(E-V)^2\rangle$.
4. Explain the condition $\gamma>1/2$, and find the weak-field limit.
5. Evaluate both roads for the hydrogen-like platinum ion, $Z=78$.

Here $\langle p^2\rangle$ means $\int|\nabla\psi|^2d^3r$, summed over the four components.

## Solution

### 1. The state and its radial means

The operator $\boldsymbol\sigma\cdot\mathbf p$ must act on both spinors. Since $\nabla G=\hat{\mathbf r}\,G'$,

$$
\boldsymbol\sigma\cdot\mathbf p\,(G\chi)=-iG'\sigma_r\chi .
$$

For the lower spinor, use $(\boldsymbol\sigma\cdot\nabla)(\boldsymbol\sigma\cdot\mathbf A)=\nabla\cdot\mathbf A+i\boldsymbol\sigma\cdot(\nabla\times\mathbf A)$ with $\mathbf A=F\hat{\mathbf r}$. A radial field of this kind has no curl, and its divergence is $F'+2F/r$. The factor $(-i)(i)=1$ then gives

$$
\boldsymbol\sigma\cdot\mathbf p\,(iF\sigma_r\chi)=\left(F'+\frac{2F}{r}\right)\chi .
$$

The two rows of $H\psi=E\psi$ become

$$
c\left(F'+\frac{2F}{r}\right)=(E-V-c^2)G,\qquad
-cG'=(E-V+c^2)F. \tag{1}
$$

From the form of $R$,

$$
R'=\left(\frac{\gamma-1}{r}-Z\right)R. \tag{2}
$$

Insert this in (1) and divide by $R$:

$$
cb\left(\frac{\gamma+1}{r}-Z\right)=a\left(E-c^2+\frac Zr\right),\qquad
-ca\left(\frac{\gamma-1}{r}-Z\right)=b\left(E+c^2+\frac Zr\right).
$$

Both must hold at every $r$, so the $1/r$ terms and the constants match separately. The $1/r$ terms require

$$
\frac ba=\frac{Z}{c(1+\gamma)}\qquad\text{and}\qquad \frac ba=\frac{c(1-\gamma)}{Z}.
$$

These agree because $Z^2/c^2=1-\gamma^2=(1-\gamma)(1+\gamma)$. Their product gives $b^2/a^2=(1-\gamma)/(1+\gamma)$. The constant terms give

$$
E=c^2-cZ\frac ba=c^2-c^2(1-\gamma)=\gamma c^2,\qquad
E=-c^2+cZ\frac ab=-c^2+c^2(1+\gamma)=\gamma c^2,
$$

so all four conditions are met.

The angular integral of $\chi^\dagger\chi$ is 1, and $\sigma_r^2=1$. Normalization therefore reads $(a^2+b^2)\int_0^\infty r^2R^2dr=1$. Choose each factor equal to 1:

$$
a^2=\frac{1+\gamma}{2},\qquad b^2=\frac{1-\gamma}{2},\qquad
N^2=\frac{(2Z)^{2\gamma+1}}{\Gamma(2\gamma+1)} .
$$

The radial density is then $r^2R^2=N^2r^{2\gamma}e^{-2Zr}$, and the Gamma integral gives

$$
\left\langle r^{-k}\right\rangle=N^2\int_0^\infty r^{2\gamma-k}e^{-2Zr}dr
=(2Z)^k\,\frac{\Gamma(2\gamma+1-k)}{\Gamma(2\gamma+1)},\qquad k<2\gamma+1 .
$$

With $\Gamma(2\gamma+1)=2\gamma\,\Gamma(2\gamma)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$,

$$
\left\langle\frac1r\right\rangle=\frac Z\gamma,\qquad
\left\langle\frac1{r^2}\right\rangle=\frac{2Z^2}{\gamma(2\gamma-1)} . \tag{3}
$$

The second mean is finite only for $\gamma>1/2$. This condition is assumed in the next two sections.

### 2. Direct integration

For the upper spinor, $|\nabla(G\chi)|^2=G'^2\chi^\dagger\chi$. The lower spinor also depends on direction, through $\sigma_r=\sum_i n_i\sigma_i$ with $n_i=x_i/r$. Since $\partial_jn_i=(\delta_{ij}-n_in_j)/r$,

$$
\partial_j(F\sigma_r\chi)=F'n_j\sigma_r\chi+\frac Fr(\sigma_j-n_j\sigma_r)\chi .
$$

Now sum the squared norms over $j$. The first term contributes $F'^2\chi^\dagger\chi$, because $\sum_jn_j^2=1$ and $\sigma_r^2=1$. The mixed terms vanish, because $\sum_jn_j(\sigma_j-n_j\sigma_r)=\sigma_r-\sigma_r=0$. For the last term,

$$
\sum_j(\sigma_j-n_j\sigma_r)^2
=\sum_j\sigma_j^2-\sigma_r^2-\sigma_r^2+\sigma_r^2=3-1=2 .
$$

After the angular integration,

$$
\langle p^2\rangle=\int_0^\infty r^2\left[G'^2+F'^2+\frac{2F^2}{r^2}\right]dr. \tag{4}
$$

The last term is the centrifugal term $l(l+1)F^2/r^2$ with $l=1$. The upper spinor has $l=0$ and no such term. A 1s Dirac state thus contains a p-wave in its lower component.

Because $a^2+b^2=1$, the first two terms of (4) combine into $K=\int r^2R'^2dr$. By (2) and (3),

$$
\begin{aligned}
K&=(\gamma-1)^2\left\langle\frac1{r^2}\right\rangle-2Z(\gamma-1)\left\langle\frac1r\right\rangle+Z^2\\
&=\frac{Z^2}{\gamma(2\gamma-1)}\left[2(\gamma-1)^2-2(\gamma-1)(2\gamma-1)+\gamma(2\gamma-1)\right].
\end{aligned}
$$

The bracket is

$$
(2\gamma^2-4\gamma+2)+(-4\gamma^2+6\gamma-2)+(2\gamma^2-\gamma)=\gamma ,
$$

and hence $K=Z^2/(2\gamma-1)$. The centrifugal term is

$$
2b^2\left\langle\frac1{r^2}\right\rangle=(1-\gamma)\frac{2Z^2}{\gamma(2\gamma-1)} .
$$

Adding the two over a common denominator,

$$
\langle p^2\rangle=\frac{Z^2\gamma+2Z^2(1-\gamma)}{\gamma(2\gamma-1)}
=\frac{Z^2(2-\gamma)}{\gamma(2\gamma-1)} . \tag{5}
$$

The two spinors contribute separately

$$
\langle p^2\rangle_{\rm up}=a^2K=\frac{Z^2(1+\gamma)}{2(2\gamma-1)},\qquad
\langle p^2\rangle_{\rm low}=b^2K+2b^2\left\langle\frac1{r^2}\right\rangle
=\frac{Z^2(1-\gamma)(4+\gamma)}{2\gamma(2\gamma-1)} .
$$

### 3. The mean of $(E-V)^2$

Write the Dirac equation as

$$
(E-V)\psi=(c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2)\psi
$$

and take the squared norm of each side. The left side gives $\langle(E-V)^2\rangle$, which is finite for $\gamma>1/2$. No derivative of $V$ enters, since each side is formed once and then squared. The right side gives

$$
c^2\|\boldsymbol\alpha\cdot\mathbf p\,\psi\|^2+c^4\|\beta\psi\|^2
+2c^3\,\mathrm{Re}\,\langle\boldsymbol\alpha\cdot\mathbf p\,\psi,\beta\psi\rangle .
$$

*First term.* In momentum space $\boldsymbol\alpha\cdot\mathbf p$ multiplies the Fourier transform $\tilde\psi(\mathbf k)$ by the Hermitian matrix $\boldsymbol\alpha\cdot\mathbf k$. Its square is $k^2$, because $\alpha_i\alpha_j+\alpha_j\alpha_i=2\delta_{ij}$. Therefore $\|\boldsymbol\alpha\cdot\mathbf p\,\psi\|^2=\int k^2|\tilde\psi|^2d^3k=\langle p^2\rangle$.

*Second term.* Since $\beta^2=1$ and $\psi$ is normalized, it equals $c^4$.

*Cross term.* From section 1,

$$
\boldsymbol\alpha\cdot\mathbf p\,\psi=\begin{pmatrix}(F'+2F/r)\chi\\-iG'\sigma_r\chi\end{pmatrix},\qquad
\beta\psi=\begin{pmatrix}G\chi\\-iF\sigma_r\chi\end{pmatrix}.
$$

The lower rows contribute $(-i)^*(-i)G'F=G'F$. Hence

$$
\langle\boldsymbol\alpha\cdot\mathbf p\,\psi,\beta\psi\rangle
=\int_0^\infty\left[r^2F'G+2rFG+r^2FG'\right]dr
=\Big[r^2FG\Big]_0^\infty=0 .
$$

The boundary values vanish because $r^2FG$ behaves as $r^{2\gamma}$ at the origin and decays exponentially at large $r$. The integrand itself is not zero; positive and negative regions cancel. What remains is

$$
\langle(E-V)^2\rangle=c^2\langle p^2\rangle+c^4 . \tag{6}
$$

With $E=\gamma c^2$, $V=-Z/r$ and (3),

$$
\begin{aligned}
\langle(E-V)^2\rangle
&=E^2+2EZ\left\langle\frac1r\right\rangle+Z^2\left\langle\frac1{r^2}\right\rangle\\
&=\gamma^2c^4+2c^2Z^2+\frac{2Z^4}{\gamma(2\gamma-1)} .
\end{aligned}
$$

Subtract $c^4$. Since $(\gamma^2-1)c^4=-Z^2c^2$, the first two terms leave $+Z^2c^2$. Division by $c^2$ yields

$$
\langle p^2\rangle=Z^2+\frac{\langle V^2\rangle}{c^2}
=Z^2\left[1+\frac{2(Z\alpha)^2}{\gamma(2\gamma-1)}\right]. \tag{7}
$$

To recover (5), replace $(Z\alpha)^2$ by $1-\gamma^2$:

$$
1+\frac{2(1-\gamma^2)}{\gamma(2\gamma-1)}
=\frac{2\gamma^2-\gamma+2-2\gamma^2}{\gamma(2\gamma-1)}
=\frac{2-\gamma}{\gamma(2\gamma-1)} .
$$

Equation (7) shows how the relativistic value departs from the nonrelativistic $Z^2$: for this state the excess is $\langle V^2\rangle/c^2$. It is positive and weights small distances strongly.

### 4. Weak field, and failure at strong field

**Weak field.** As $Z\alpha\to0$, $\gamma\to1$ and the denominator in (7) tends to 1. To leading order in the correction,

$$
\frac{\langle p^2\rangle}{Z^2}=1+2(Z\alpha)^2+O\!\left((Z\alpha)^4\right).
$$

Quadrature at $Z=1$ gives 2.0002 for $(\langle p^2\rangle/Z^2-1)/(Z\alpha)^2$, in agreement with the coefficient 2.

In the same limit $1-\gamma\approx(Z\alpha)^2/2$. The lower spinor then holds a fraction $b^2\approx(Z\alpha)^2/4$ of the norm, but a fraction

$$
\frac{\langle p^2\rangle_{\rm low}}{\langle p^2\rangle}
=\frac{(1-\gamma)(4+\gamma)}{2(2-\gamma)}\approx\frac54(Z\alpha)^2
$$

of $\langle p^2\rangle$. This is five times its share of the norm. One part in five comes from the radial derivative and four from the centrifugal term, since $K\to Z^2$ while $2\langle1/r^2\rangle\to4Z^2$.

**Strong field.** Near the origin the integrand of (4) behaves as $r^{2\gamma-2}$, with a positive coefficient. If the integral starts at a small radius $r_0$ and $\gamma<1/2$, its leading part is proportional to

$$
\int_{r_0}r^{2\gamma-2}dr\sim\frac{r_0^{\,2\gamma-1}}{1-2\gamma}\longrightarrow\infty .
$$

At $\gamma=1/2$ the growth is logarithmic. So $\langle p^2\rangle$ is infinite for $0<\gamma\le1/2$, although $\psi$ is still normalizable and $\langle1/r\rangle$ is finite. The energy $\gamma c^2$ passes smoothly through $\gamma=1/2$ and gives no sign of the change.

The same threshold appears in momentum space. The radial transform of the upper component is proportional to

$$
\int_0^\infty r^2R\,\frac{\sin kr}{kr}\,dr
=\frac Nk\,\mathrm{Im}\int_0^\infty r^\gamma e^{-(Z-ik)r}dr
=\frac{N\,\Gamma(\gamma+1)\sin[(\gamma+1)\theta]}{k\,(Z^2+k^2)^{(\gamma+1)/2}},
$$

where $\theta=\arctan(k/Z)$, because $Z-ik=\sqrt{Z^2+k^2}\,e^{-i\theta}$. At large $k$, $\theta\to\pi/2$ and the sine tends to $\cos(\gamma\pi/2)$, which is nonzero for $0<\gamma<1$. The amplitude falls as $k^{-\gamma-2}$. The transform of the lower component, taken with the spherical Bessel function $j_1$, falls with the same power. The integrand of $\langle p^2\rangle$ carries $k^2$ from the volume element and $k^2$ from the operator, so it falls as $k^4k^{-2\gamma-4}=k^{-2\gamma}$. It is integrable at infinity only for $\gamma>1/2$.

The condition $\gamma=1/2$ means $Z\alpha=\sqrt3/2$, or $Z\approx118.68$. Formula (5) gives $2.4\times10^6$ a.u. at $Z=118$, just below its pole, and $-5.2\times10^6$ a.u. at $Z=119$. The second number cannot be a mean of $p^2$, which is never negative; it is the formula used outside its range. At $Z=130$, where $\gamma=0.3163$, reducing $r_0$ by a factor 1000 should, in the limit $r_0\to0$, multiply the truncated integral by $1000^{1-2\gamma}=12.65$. Quadrature confirms this factor when starting from $r_0=10^{-20}/Z$. The limit is approached slowly, because the divergent term must outgrow the finite remainder: starting from $r_0=10^{-4}$ bohr the factor is still 16.9, and from $10^{-9}$ bohr it is 12.70.

The divergence belongs to the point charge. For a nucleus of finite size $V$ is bounded, so $(E-V)\psi$ has a finite norm for any normalized bound state. Equation (6) then makes $\langle p^2\rangle$ finite. Its cross term still vanishes, because $\boldsymbol\alpha\cdot\mathbf p$ and $\beta$ anticommute. Near the pole (5) says little about a real nucleus: at $Z=118$ a uniformly charged sphere with an assumed root-mean-square radius of 6.3 fm gives about $1.2\times10^5$ a.u., twenty times less than the point-charge value.

### 5. The hydrogen-like platinum ion

The model is one electron and a point nucleus of infinite mass with $Z=78$. Nuclear size, recoil and radiative corrections are left out. The numerical output gives $Z\alpha=0.5692$, $\gamma=0.822204$ and $E=15440.05$ hartree. The energy relative to $c^2$ is $-3338.8$ hartree. The radial means are $\langle1/r\rangle=94.867$ and $\langle1/r^2\rangle=22965.7$, in powers of inverse bohr. More digits are kept below than the model deserves physically, so that the two roads can be compared. Nuclear size matters much more for $\langle p^2\rangle$ than for the energy, because $\langle V^2\rangle$ weights small distances. A uniformly charged sphere of root-mean-square radius 5.43 fm raises the energy by only 1.6 hartree, but it lowers $\langle p^2\rangle$ by 4 percent, to about $1.298\times10^4$ a.u. This is 2.13 times $Z^2$, with 34.5 percent in the lower spinor and a root-mean-square momentum of $0.831\,mc$.

*Direct road.* Here $2\gamma-1=0.644408$, so $K=6084/0.644408=9441.2$. With $a^2=0.911102$ and $b^2=0.088898$, the three terms of (4) are

$$
\begin{aligned}
a^2K&=8601.9,\\
b^2K&=839.3,\\
2b^2\langle1/r^2\rangle&=4083.2 .
\end{aligned}
$$

Their sum is $\langle p^2\rangle=13524$ a.u.

*Second road.* In units of $10^8$ hartree$^2$,

$$
\begin{aligned}
E^2&=2.3840,\\
2EZ\langle1/r\rangle&=2.2850,\\
Z^2\langle1/r^2\rangle&=1.3972 .
\end{aligned}
$$

They add up to $6.0662$. Subtracting $c^4=3.5265$ leaves $2.5397$. Division by $c^2=1.87789\times10^4$ gives $1.3524\times10^4$ a.u., as before. A third evaluation, from the momentum distribution of both spinors, agrees as well.

The point-nucleus result is 2.22 times the nonrelativistic $Z^2=6084$ a.u. The leading correction alone would give $1+2(0.5692)^2=1.65$, so the weak-field expansion cut at that order is a poor guide here. The lower spinor holds 8.9 percent of the norm but 36.4 percent of $\langle p^2\rangle$, and most of that part is centrifugal.

The root-mean-square momentum is $\sqrt{13524}=116.3$ a.u., or $0.849\,mc$. The nonrelativistic 1s state would have $Z=78$ a.u., or $0.569\,mc$. These are momenta and not speeds: in the Dirac theory $\mathbf p/m$ is not the velocity operator, which is $c\,\boldsymbol\alpha$.

## Table of computed values

```
Hydrogen-like Pt ion, Dirac 1s, point nucleus
Z = 78
c = 137.035999 a.u.
Z alpha = 0.569194
gamma = 0.822204
E with rest energy = 15440.0505 hartree
E minus c^2 = -3338.8146 hartree
<1/r>, quadrature = 94.86701 1/bohr
<1/r^2>, quadrature = 22965.687 1/bohr^2
Direct integration of the squared gradient:
upper, radial part = 8601.926 a.u.
lower, radial part = 839.309 a.u.
lower, centrifugal part = 4083.216 a.u.
<p^2>, direct = 13524.452 a.u.
From the mean of (E - V)^2:
<(E-V)^2> = 606619628.69 hartree^2
c^4 = 352645773.34 hartree^2
difference = 253973855.35 hartree^2
<p^2>, from (E-V)^2 = 13524.452 a.u.
Other roads and comparisons:
<p^2>, momentum space = 13524.452 a.u.
<p^2>, closed formula = 13524.452 a.u.
nonrelativistic Z^2 = 6084 a.u.
ratio <p^2>/Z^2 = 2.22295
lower share of norm = 8.89 percent
lower share of <p^2> = 36.40 percent
rms momentum = 116.2947 a.u.
rms momentum = 0.84864 mc
Limits:
weak-field coefficient at Z=1 = 2.00016
Z at which gamma = 1/2: 118.677
formula at Z=118 = 2415009.6 a.u.
formula at Z=119 (invalid) = -5226220.8 a.u.
gamma at Z=130: 0.31631
growth, cutoff/1000, quadrature = 12.6514
growth, cutoff/1000, power law = 12.6514
```
